**Local temperature from mean and oscillating heat flow of a heated probe**

The program tests θ = (q₁Θ₀ − q₀Θ₁)/(q₁g₀ − q₀g₁), where θ is the undisturbed peak temperature rise of the sample, g its known waveform, Θ the heater rise and q the heat flow from heater to sample; subscripts 0 and 1 denote the mean and first harmonic. It integrates a discretized silicon beam, contact and heater in time, and asserts that the recovered θ agrees within 0.1% with a separate steady solution without the probe. The cases cover four contact resistances, a second waveform and a reversed mean heat flow. Further assertions cover the ambiguity of an unheated probe, a nonlinear lever, error propagation and a temperature-dependent contact. The output shows a recovered rise of 52.5 K for tip-sample resistances from 3×10⁶ to 10⁸ K/W. It also shows a bias of about 8% for an assumed contact conductance that falls by 0.1% per kelvin, in an estimate that neglects the probe's heating of the sample, and one of about 3% for a beam conductivity that falls with temperature.

## Numerical check

```python
"""
Result under test: a heated probe on a sample with undisturbed local rise
theta*g(t), g known, yields theta from the mean and first harmonic of its
heat flow, without the tip-sample thermal resistance, provided the contact
and sample resistances are constant and the same for both flow components:
    theta = (q1*H0 - q0*H1) / (q1*g0 - q0*g1)
q = heat flow from heater to sample, H = heater rise above the bath,
X0 = mean of X, X1 = mean of X*exp(-i*Omega*t), Omega = waveform frequency.
At constant heater power the lever resistance cancels too; then only H,
its out-of-contact value H_off and the lag factor are needed, which is
1+i*Omega*tau for a heater with a single time constant.
All quantities are in SI units inside the program; rises are in K.
"""
import numpy as np
from scipy.constants import k as k_B, e as e_charge, sigma as stefan
from scipy.integrate import quad
from scipy.optimize import brentq

# Chosen round parameters: suspended silicon beam and silicon heated probe
bath = 300.0
length, width, thick = 2000e-9, 200e-9, 50e-9
kappa, heat_cap_vol = 40.0, 1.66e6
drive_power = 100e-6            # peak Joule power in the beam
n_cells, tip_node = 40, 12
lever_R, lever_tau = 1.0e5, 50e-6
heater_power = 2.0e-3
contact_R = 1.0e7
current_freq = 1000.0
Omega = 2 * np.pi * 2 * current_freq
lag = 1 + 1j * Omega * lever_tau
beam_R = length / (kappa * width * thick)
x_tip = tip_node / n_cells
H_off = heater_power * lever_R


def harmonic(values, phase, n):
    return np.mean(values * np.exp(-1j * n * phase))


def sine_squared(phase):
    return 0.5 * (1 - np.cos(phase))


def sine_fourth(phase):
    return sine_squared(phase) ** 2


def beam_matrix():
    size = n_cells - 1
    link = n_cells / beam_R
    return link * (2 * np.eye(size) - np.eye(size, k=1) - np.eye(size, k=-1))


def rise_without_probe(power):
    source = np.full(n_cells - 1, power / n_cells)
    return np.linalg.solve(beam_matrix(), source)[tip_node - 1]


def simulate(r_contact, power, waveform, steps=1000, periods=4):
    """Integrate beam and heater in time; return last-period readings."""
    size = n_cells
    K = np.zeros((size, size))
    K[:-1, :-1] = beam_matrix()
    t = tip_node - 1
    K[t, t] += 1 / r_contact
    K[-1, -1] = 1 / r_contact + 1 / lever_R
    K[t, -1] = K[-1, t] = -1 / r_contact
    cap = np.full(size, heat_cap_vol * width * thick * length / n_cells)
    cap[-1] = lever_tau / lever_R
    dt = 2 * np.pi / Omega / steps
    left = np.diag(cap / dt) + K / 2
    step_matrix = np.linalg.solve(left, np.diag(cap / dt) - K / 2)
    joule = np.full(size, power / n_cells)
    joule[-1] = 0.0
    constant = np.zeros(size)
    constant[-1] = heater_power
    add_joule = np.linalg.solve(left, joule)
    add_constant = np.linalg.solve(left, constant)
    phase = 2 * np.pi * np.arange(steps * periods + 1) / steps
    g = waveform(phase)
    state = np.linalg.solve(K, constant + g[0] * joule)
    heater, spot = [], []
    for j in range(steps * periods):
        if j >= steps * (periods - 1):
            heater.append(state[-1])
            spot.append(state[t])
        state = (step_matrix @ state + add_constant
                 + 0.5 * (g[j] + g[j + 1]) * add_joule)
    ph = phase[:steps]
    heater = np.array(heater)
    return (heater.mean(), harmonic(heater, ph, 1), np.mean(spot),
            g[:steps].mean(), harmonic(g[:steps], ph, 1))


def rise_from_flows(q0, q1, H0, H1, g0, g1):
    return (q1 * H0 - q0 * H1) / (q1 * g0 - q0 * g1)


def rise_from_sensor(off, H0, H1, g0, g1, lag_factor):
    top = H1 * (off + (lag_factor - 1) * H0)
    return top / (lag_factor * H1 * g0 + (off - H0) * g1)


# 1. Beam: undisturbed rise and resistance seen by the probe
theta_true = rise_without_probe(drive_power)
formula_rise = drive_power * beam_R * x_tip * (1 - x_tip) / 2
assert abs(theta_true / formula_rise - 1) < 1e-9
unit_heat = np.zeros(n_cells - 1)
unit_heat[tip_node - 1] = 1.0
spread_R = np.linalg.solve(beam_matrix(), unit_heat)[tip_node - 1]
assert abs(spread_R / (beam_R * x_tip * (1 - x_tip)) - 1) < 1e-9

# 2. Recovery from simulated readings for very different contacts,
#    a second waveform, and a sample so hot that the mean flow reverses.
#    Tolerance: finite time step and finite thermal lag of the beam.
sweep = []
cases = [(r, drive_power, sine_squared) for r in (3e6, 1e7, 3e7, 1e8)]
cases += [(contact_R, drive_power, sine_fourth),
          (contact_R, 8 * drive_power, sine_squared)]
for r, power, waveform in cases:
    H0, H1, spot, g0, g1 = simulate(r, power, waveform)
    truth = rise_without_probe(power)
    found = rise_from_sensor(H_off, H0, H1, g0, g1, lag)
    q0, q1 = (H_off - H0) / lever_R, -lag * H1 / lever_R
    general = rise_from_flows(q0, q1, H0, H1, g0, g1)
    assert abs(found.real / truth - 1) < 1e-3
    assert abs(general.real / truth - 1) < 1e-3
    assert abs(found.imag / truth) < 1e-2
    total_R = (H0 - found.real * g0) / q0
    if q0 > 0:
        assert abs(total_R / (r + spread_R) - 1) < 2e-3
    sweep.append((r, H0, H1, spot, q0, q1, found.real, total_R))
assert sweep[-1][4] < 0         # the last case really has reversed flow

# 3. Quasi-static heater solved phase by phase from its energy balance
phases = 2 * np.pi * np.arange(32) / 32
g_wave = sine_squared(phases)


def quasi_static(power, theta, total_resistance, gamma=0.0):
    def balance(H, s):
        loss = H * (1 + gamma * H) / lever_R
        return power - loss - (H - s) / total_resistance
    return np.array([brentq(balance, -50, 600, args=(theta * g,),
                            xtol=1e-12, rtol=1e-14) for g in g_wave])


# Unheated probe: two different samples and contacts look the same
R_a = contact_R + spread_R
R_b = 2 * (R_a + lever_R) - lever_R
cold_a = quasi_static(0.0, 50.0, R_a)
cold_b = quasi_static(0.0, 100.0, R_b)
assert np.max(np.abs(cold_a - cold_b)) < 1e-8
hot_a = quasi_static(heater_power, 50.0, R_a)
hot_b = quasi_static(heater_power, 100.0, R_b)
assert np.max(np.abs(hot_a - hot_b)) > 0.1
for readings, truth in ((hot_a, 50.0), (hot_b, 100.0)):
    got = rise_from_sensor(H_off, readings.mean(),
                           harmonic(readings, phases, 1), 0.5, -0.25, 1)
    assert abs(got.real / truth - 1) < 1e-6

# Nonlinear lever: only its local slope matters to leading order.
# Tolerance: curvature over the small contact-induced temperature drop.
gamma = 1e-3
bent_power = H_off * (1 + gamma * H_off) / lever_R
bent = quasi_static(bent_power, theta_true, R_a, gamma)
bent_rise = rise_from_sensor(H_off, bent.mean(),
                             harmonic(bent, phases, 1), 0.5, -0.25, 1).real
assert abs(bent_rise / theta_true - 1) < 3e-3

# 4. Fast-sensor formula and its error propagation
drop = H_off - hot_a.mean()
amp = -2 * harmonic(hot_a, phases, 1).real
assert abs(2 * amp * H_off / (amp + drop) / 50.0 - 1) < 1e-6


def fast_rise(a, d):
    return rise_from_sensor(H_off, H_off - d, -a / 2, 0.5, -0.25, 1)


small = 1e-5
base = fast_rise(amp, drop)
weight = drop / (amp + drop)
slope_a = (fast_rise(amp * (1 + small), drop) / base - 1) / small
slope_d = (fast_rise(amp, drop * (1 + small)) / base - 1) / small
assert abs(slope_a - weight) < 1e-4 and abs(slope_d + weight) < 1e-4

# 5. Contact conductance proportional to 1+beta*u, heater held at H,
#    sample side of the contact held at its undisturbed rise


def bent_contact(beta, theta, H):
    q = np.array([quad(lambda u: 1 + beta * u, theta * g, H)[0]
                  for g in g_wave])
    est = rise_from_flows(q.mean(), harmonic(q, phases, 1), H, 0,
                          0.5, -0.25).real
    ratio = (harmonic(q, phases, 2) / harmonic(q, phases, 1)).real
    return est / theta, ratio


def bent_contact_formula(beta, theta, H):
    bias = (1 + beta * theta / 2) / (
        1 + beta * (H + theta**2 / (8 * H)) / 2)
    return bias, -(beta * theta / 8) / (1 + beta * theta / 2)


for beta, theta, H in ((-1e-3, 60.0, 180.0), (2e-3, 150.0, 90.0)):
    assert np.allclose(bent_contact(beta, theta, H),
                       bent_contact_formula(beta, theta, H), atol=1e-9)

# 6. Beam conductivity falling as (absolute temperature)**(-power_n);
#    the integral of conductivity over temperature is linear in the heat.


def bent_beam(power_n):
    m = 1 - power_n

    def rise(phi):
        return bath * ((1 + m * phi / bath) ** (1 / m) - 1)

    def mismatch(q, g):
        spot_rise = rise(formula_rise * g + q * spread_R)
        return H_off - lever_R * q - q * contact_R - spot_rise
    q = np.array([brentq(mismatch, -2e-5, 6e-5, args=(g,),
                         xtol=1e-18, rtol=1e-13) for g in g_wave])
    H = H_off - lever_R * q
    est = rise_from_sensor(H_off, H.mean(), harmonic(H, phases, 1),
                           0.5, -0.25, 1).real
    return est, rise(formula_rise)


flat_est, flat_true = bent_beam(1e-7)
assert abs(flat_est / flat_true - 1) < 1e-5
beam_exponent = 0.7
beam_est, beam_true = bent_beam(beam_exponent)

# 7. Numbers for the worked example
r, H0, H1, spot, q0, q1, found, total_R = sweep[1]
mean_only = (H0 - 1.1 * total_R * q0) / 0.5
raw_amp = 2 * abs(H1)
no_lag = 2 * raw_amp * H_off / (raw_amp + H_off - H0)
wrong_R = 1.001 * lever_R
absolute = rise_from_flows(heater_power - H0 / wrong_R,
                           -lag * H1 / wrong_R, H0, H1, 0.5, -0.25).real
mK = 1e-3
off_shift = rise_from_sensor(H_off + mK, H0, H1, 0.5, -0.25, lag).real
amp_shift = rise_from_sensor(H_off, H0, H1 * (1 + mK / raw_amp),
                             0.5, -0.25, lag).real
beta_example = -1e-3
bias, second = bent_contact(beta_example, theta_true, H0)
gradient = drive_power * beam_R * (1 - 2 * x_tip) / (2 * length)
diffusivity = kappa / heat_cap_vol
beam_tau = length**2 / (np.pi**2 * diffusivity)
radiated = stefan * length * width * (
    (bath + theta_true)**4 - bath**4)

print(f"bath temperature: {bath:.0f} K")
print(f"beam length, width, thickness: {length*1e9:.0f}, "
      f"{width*1e9:.0f}, {thick*1e9:.0f} nm")
print(f"beam conductivity: {kappa:.0f} W/(m K)")
print(f"beam heat capacity: {heat_cap_vol:.3g} J/(m^3 K)")
print(f"peak Joule power: {drive_power*1e6:.0f} uW")
print(f"probe position / beam length: {x_tip:.2f}")
print(f"current frequency: {current_freq:.0f} Hz")
print(f"temperature frequency: {Omega/2/np.pi:.0f} Hz")
print(f"heater power: {heater_power*1e3:.1f} mW")
print(f"lever resistance: {lever_R:.2e} K/W")
print(f"sensor time constant: {lever_tau*1e6:.0f} us")
print(f"Omega*tau of sensor: {Omega*lever_tau:.4f}")
print(f"beam end-to-end resistance: {beam_R:.3e} K/W")
print(f"beam resistance seen by probe: {spread_R:.3e} K/W")
print(f"tip-sample resistance: {contact_R:.2e} K/W")
print(f"heater rise out of contact: {H_off:.3f} K")
print(f"mean heater rise in contact: {H0:.4f} K")
print(f"mean heater drop: {H_off-H0:.4f} K")
print(f"heater oscillation amplitude: {raw_amp:.4f} K")
print(f"heater harmonic H1: {H1.real:.5f} {H1.imag:+.5f}i K")
print(f"mean heat flow: {q0*1e6:.3f} uW")
print(f"heat flow amplitude: {2*abs(q1)*1e6:.3f} uW")
print(f"true undisturbed peak rise: {theta_true:.3f} K")
print(f"recovered peak rise: {found:.3f} K")
print(f"same as thermal energy: {found*k_B/e_charge*1e3:.3f} meV")
print(f"recovered total resistance: {total_R:.3e} K/W")
print(f"mean cross-section rise under the probe: {spot:.3f} K")
print(f"mean rise without probe: {theta_true/2:.3f} K")
for r_s, H0_s, H1_s, _, _, _, found_s, _ in sweep[:4]:
    print(f"R_ts {r_s:.0e} K/W: drop {H_off-H0_s:.4f} K, "
          f"amplitude {2*abs(H1_s):.4f} K, rise {found_s:.3f} K")
print(f"reversed flow: mean {sweep[-1][4]*1e6:.3f} uW, "
      f"rise {sweep[-1][6]:.2f} K")
print(f"mean-only rise, total R 10% too high: {mean_only:.2f} K")
print(f"rise if sensor lag ignored: {no_lag:.2f} K")
print(f"rise, absolute balance, lever R +0.1%: {absolute:.2f} K")
print(f"rise, nonlinear lever (1e-3 per K): {bent_rise:.3f} K")
print(f"shift per +1 mK in H_off: {off_shift-found:.4f} K")
print(f"shift per +1 mK in amplitude: {amp_shift-found:.4f} K")
print(f"assumed contact beta: {beta_example:.1e} 1/K")
print(f"bias from contact beta: {100*(bias-1):.2f} %")
print(f"2nd/1st harmonic flow from beta: {100*second:.3f} %")
print(f"assumed beam conductivity exponent: {-beam_exponent:.1f}")
print(f"nonlinear beam: true {beam_true:.2f} K, "
      f"recovered {beam_est:.2f} K")
print(f"gradient at probe position, no probe: {gradient*1e-9:.4f} K/nm")
print(f"variation over beam thickness scale: {gradient*thick:.2f} K")
print(f"beam time constant: {beam_tau*1e9:.2f} ns")
print(f"Omega*tau of beam: {Omega*beam_tau:.2e}")
print(f"net blackbody loss, top face at probed-spot peak: {radiated*1e9:.3f} nW")
print(f"radiation / flow amplitude: {radiated/(2*abs(q1)):.2e}")
print("no test failed")
```

It prints:

```
bath temperature: 300 K
beam length, width, thickness: 2000, 200, 50 nm
beam conductivity: 40 W/(m K)
beam heat capacity: 1.66e+06 J/(m^3 K)
peak Joule power: 100 uW
probe position / beam length: 0.30
current frequency: 1000 Hz
temperature frequency: 2000 Hz
heater power: 2.0 mW
lever resistance: 1.00e+05 K/W
sensor time constant: 50 us
Omega*tau of sensor: 0.6283
beam end-to-end resistance: 5.000e+06 K/W
beam resistance seen by probe: 1.050e+06 K/W
tip-sample resistance: 1.00e+07 K/W
heater rise out of contact: 200.000 K
mean heater rise in contact: 198.4417 K
mean heater drop: 1.5583 K
heater oscillation amplitude: 0.1998 K
heater harmonic H1: -0.08481 +0.05284i K
mean heat flow: 15.583 uW
heat flow amplitude: 2.360 uW
true undisturbed peak rise: 52.500 K
recovered peak rise: 52.500 K
same as thermal energy: 4.524 meV
recovered total resistance: 1.105e+07 K/W
mean cross-section rise under the probe: 42.612 K
mean rise without probe: 26.250 K
R_ts 3e+06 K/W: drop 4.1867 K, amplitude 0.5392 K, rise 52.500 K
R_ts 1e+07 K/W: drop 1.5583 K, amplitude 0.1998 K, rise 52.500 K
R_ts 3e+07 K/W: drop 0.5578 K, amplitude 0.0714 K, rise 52.500 K
R_ts 1e+08 K/W: drop 0.1718 K, amplitude 0.0220 K, rise 52.500 K
reversed flow: mean -0.897 uW, rise 420.00 K
mean-only rise, total R 10% too high: 18.06 K
rise if sensor lag ignored: 45.47 K
rise, absolute balance, lever R +0.1%: 47.27 K
rise, nonlinear lever (1e-3 per K): 52.536 K
shift per +1 mK in H_off: -0.0291 K
shift per +1 mK in amplitude: 0.2280 K
assumed contact beta: -1.0e-03 1/K
bias from contact beta: 8.21 %
2nd/1st harmonic flow from beta: 0.674 %
assumed beam conductivity exponent: -0.7
nonlinear beam: true 55.79 K, recovered 57.32 K
gradient at probe position, no probe: 0.0500 K/nm
variation over beam thickness scale: 2.50 K
beam time constant: 16.82 ns
Omega*tau of beam: 2.11e-04
net blackbody loss, top face at probed-spot peak: 0.166 nW
radiation / flow amplitude: 7.05e-05
no test failed
```
